# Stefan flow and SiO loss through argon at low pressure

An oxygen-saturated silicon melt loses oxygen as SiO gas. The SiO crosses a layer of argon that does not enter the melt. This one-sided transfer sets the whole gas mixture moving away from the surface, and that motion, the **Stefan flow**, carries SiO in addition to diffusion. The aim is to derive the flux

$$J=\frac{PD}{RTd}\,\ln\frac{P-p_b}{P-p_s}$$

and to show that it equals the dilute diffusion law multiplied by $P$ divided by the log-mean argon pressure.

At each **Predict** prompt, write down an answer before reading on.

## Premises and conventions

The coordinate $z$ points from the melt into the gas. The melt surface is at rest at $z=0$ and the layer ends at $z=d$. Fluxes are molar, per unit area, measured relative to the surface, and positive away from the melt.

1. **Geometry.** Composition varies with $z$ alone, and the state is steady.
2. **Gas.** The layer is an ideal binary mixture of SiO and argon at uniform temperature $T$ and uniform total pressure $P$. Gas transport is in the continuum regime, and thermal diffusion is left out.
3. **Chemistry.** SiO neither reacts nor condenses inside the layer.
4. **Argon.** The melt neither absorbs nor releases argon.
5. **Diffusion.** Fick's law holds relative to the molar-average velocity, with a binary diffusivity $D$ that is constant across the layer. Here $D$ is the value at the actual $P$ and $T$.
6. **Boundaries.** The silica wall keeps the nearby melt saturated with oxygen, and the gas at the surface is in local equilibrium with it. This fixes the SiO partial pressure $p_s$ at $z=0$. The gas beyond the layer fixes $p_b$ at $z=d$.
7. **Range.** $0\le p_b<p_s<P$.

The mole fraction of SiO is $x=p/P$, where $p(z)$ is its partial pressure. Its boundary values are $x_s=p_s/P$ and $x_b=p_b/P$. The argon partial pressure is $P-p$, and the total molar concentration is $c=P/(RT)$, which is uniform by premise 2.

## Step 1: What is conserved?

**Predict:** How do the SiO flux $J$ and the argon flux $N_{\mathrm{Ar}}$ vary with height?

In a steady state without gas reactions, no species accumulates in any slice of the layer. What enters a slice must leave it, so

$$\frac{dJ}{dz}=0,\qquad \frac{dN_{\mathrm{Ar}}}{dz}=0 .$$

Both fluxes are independent of $z$. Premise 4 gives $N_{\mathrm{Ar}}=0$ at the surface, and therefore

$$N_{\mathrm{Ar}}=0\quad\text{for } 0\le z\le d .$$

This is the meaning of "stagnant argon": its net flux is zero.

## Step 2: Does the mixture stand still as well?

**Predict:** The argon has no net flux. Is the molar-average velocity of the gas zero?

The molar-average velocity $v$ is defined by the total flux:

$$c\,v=J+N_{\mathrm{Ar}}=J,\qquad\text{so}\qquad v=\frac{J}{c}=\frac{JRT}{P}.$$

An evaporating melt has $J>0$, hence $v>0$: the mixture flows away from the surface.

How can argon have zero flux in a moving mixture? The mole fraction of argon is $1-x$. Its flux is the sum of transport by the flow and diffusion relative to the flow:

$$0=(1-x)\,c\,v-cD\,\frac{d(1-x)}{dz}.$$

The first term points away from the melt. The second must therefore point toward it with equal magnitude. Argon diffuses down its own concentration gradient toward the surface, and the Stefan flow carries it back at the same rate.

## Step 3: Write the SiO flux

**Predict:** SiO diffuses away from the melt. Does the flow add to this diffusion or oppose it?

It adds to it, because $v>0$. The SiO flux is

$$J=x\,c\,v-cD\,\frac{dx}{dz}.$$

Substituting $cv=J$ from Step 2 gives

$$J=xJ-cD\,\frac{dx}{dz}.$$

The unknown flux now appears on both sides. Collecting it yields

$$(1-x)\,J=-cD\,\frac{dx}{dz}. \tag{1}$$

The left side of (1) is the diffusive part of the flux. At a height where the mole fraction is $x$, diffusion thus carries the fraction $1-x$ of the SiO flux and the Stefan flow carries the fraction $x$.

## Step 4: Integrate across the layer

**Predict:** $J$ is constant, but $1-x$ is not. Which function will the integral produce?

Divide (1) by $1-x$, which is positive because $p<P$, and integrate from the surface to the top of the layer:

$$J\int_0^d dz=-cD\int_{x_s}^{x_b}\frac{dx}{1-x}.$$

An antiderivative of $1/(1-x)$ is $-\ln(1-x)$. The right side becomes

$$-cD\Big[-\ln(1-x)\Big]_{x_s}^{x_b}
=cD\,\ln\frac{1-x_b}{1-x_s}.$$

Hence

$$J=\frac{cD}{d}\,\ln\frac{1-x_b}{1-x_s}.$$

Insert $c=P/(RT)$, and multiply the numerator and denominator inside the logarithm by $P$:

$$\boxed{J=\frac{PD}{RTd}\,\ln\frac{P-p_b}{P-p_s}} \tag{2}$$

**Check the sign.** Since $p_b<p_s$, the numerator inside the logarithm exceeds the denominator. The logarithm is positive, and SiO leaves the melt as required.

## Step 5: Compare with the dilute law

The dilute law results from dropping the bulk-flow term $xJ$ in Step 3 while keeping the same $D$, $T$, $d$ and boundary pressures. With $cx=p/(RT)$,

$$J_{\mathrm{dil}}=-\frac{D}{RT}\frac{dp}{dz}.$$

The flux is constant, so $p$ is linear in $z$, and integration gives

$$J_{\mathrm{dil}}=\frac{D\,(p_s-p_b)}{RTd}. \tag{3}$$

**Predict:** Which quantities cancel when (2) is divided by (3)?

The common group $D/(RTd)$ cancels:

$$\Phi\equiv\frac{J}{J_{\mathrm{dil}}}
=\frac{P}{p_s-p_b}\,\ln\frac{P-p_b}{P-p_s}.$$

To interpret this ratio, write the argon pressures at the two boundaries as

$$a_s=P-p_s,\qquad a_b=P-p_b .$$

Their difference is $a_b-a_s=p_s-p_b$. Their logarithmic mean is defined as

$$a_{\mathrm{lm}}=\frac{a_b-a_s}{\ln(a_b/a_s)}
=\frac{p_s-p_b}{\ln\left[(P-p_b)/(P-p_s)\right]}.$$

Therefore

$$\boxed{\Phi=\frac{J}{J_{\mathrm{dil}}}=\frac{P}{a_{\mathrm{lm}}}} \tag{4}$$

## Step 6: Why a logarithmic mean?

**Predict:** Is the argon pressure linear in $z$, as it would be under the dilute law?

Integrate (1) again, this time from the surface to a general height $z$:

$$\ln\frac{P-p(z)}{P-p_s}=\frac{JRT}{PD}\,z .$$

By (2), the coefficient of $z$ is $\ln(a_b/a_s)/d$. Exponentiating both sides gives the argon profile

$$a(z)=P-p(z)=a_s\left(\frac{a_b}{a_s}\right)^{z/d}.$$

The profile is exponential. It equals $a_s$ at $z=0$ and $a_b$ at $z=d$. Now average it over the thickness, using $u=z/d$:

$$\frac1d\int_0^d a(z)\,dz
=a_s\int_0^1\left(\frac{a_b}{a_s}\right)^u du
=a_s\,\frac{a_b/a_s-1}{\ln(a_b/a_s)}
=a_{\mathrm{lm}} .$$

The log-mean argon pressure is thus the spatial average of the argon pressure in the layer. The correction factor is the total pressure divided by this average.

## Step 7: What does lowering the pressure do?

**Predict:** Hold $p_s$ and $p_b$ fixed and lower $P$ toward $p_s$. Does $\Phi$ rise or fall?

The logarithm can be written as an integral over SiO pressure:

$$\ln\frac{P-p_b}{P-p_s}=\int_{p_b}^{p_s}\frac{dp}{P-p}.$$

Insert this in the expression for $\Phi$:

$$\Phi=\frac{1}{p_s-p_b}\int_{p_b}^{p_s}\frac{dp}{1-p/P}. \tag{5}$$

So $\Phi$ is the average of $1/(1-p/P)$ over the interval from $p_b$ to $p_s$. For every $p>0$ in this interval, the integrand exceeds 1 and grows as $P$ falls. Two consequences follow:

- $\Phi>1$, so the dilute law underestimates the SiO loss under the stated premises.
- $\Phi$ rises as $P$ falls at fixed $p_s$ and $p_b$.

The comparison uses the same $D$ in both laws at each pressure. The pressure dependence of $D$ therefore cancels from $\Phi$.

For a series in $1/P$, expand the integrand as $1+p/P+p^2/P^2+\dots$, which converges because $p\le p_s<P$. Integrating term by term gives

$$\Phi=1+\frac{p_s+p_b}{2P}+\frac{p_s^2+p_sp_b+p_b^2}{3P^2}+\dots$$

As $P\to\infty$ at fixed boundary pressures, $\Phi\to1$ and the dilute law is recovered. In the opposite limit, $P\to p_s$ from above, the argon pressure at the surface tends to zero and the logarithm in (2) diverges.

## Numerical illustration: a melt near the silica wall

Take a total pressure of 20 mbar, or 2000 Pa, in the argon-fed furnace. The remaining inputs are assumed parameters of a model layer:

| Assumed quantity | Value |
|---|---:|
| Gas temperature $T$ | 1700 K |
| SiO pressure at the melt surface $p_s$ | 1000 Pa |
| SiO pressure beyond the layer $p_b$ | 100 Pa |
| Diffusivity $D$ at this $T$ and $P$ | 0.02 m²/s |
| Layer thickness $d$ | 10 mm |

**Predict:** Before calculating the flux, find the argon pressure at each boundary. Where must the log mean lie?

The argon pressures are $a_s=$ 1000 Pa and $a_b=$ 1900 Pa. As a spatial average of a profile that rises between these values, the log mean lies between them. Its value is

$$a_{\mathrm{lm}}=\frac{p_s-p_b}{\ln(a_b/a_s)},$$

which gives 1402 Pa. Equation (4) then gives $\Phi=$ 1.426.

The fluxes from (3) and (2) are:

| Law | SiO flux in mol/(m² s) |
|---|---:|
| Dilute diffusion | 0.1273 |
| Diffusion with Stefan flow | 0.1816 |

Their ratio reproduces $\Phi$. In this model the dilute law misses 29.9 percent of the SiO flux. The Stefan velocity, $v=JRT/P$, is 1.28 m/s.

Each SiO molecule removes one oxygen atom from the melt. Multiplying the corrected flux by the Avogadro constant gives an oxygen loss of 1.09 × 10¹⁹ atoms per cm² per second.

**Predict:** What happens to the correction if the total pressure is ten times larger while $p_s$ and $p_b$ stay fixed?

The same formula gives $\Phi=$ 1.028 at 2.0 × 10⁴ Pa. The correction factor is larger at the lower pressure, as equation (5) requires, because SiO then makes up a larger fraction of the gas in the layer.